# Surface scattering in thick ferromagnetic films with two spin channels: verification in Python

```python
"""
Result under test: a thick film with two independent spin channels obeys
    sigma_film = sigma_0 * [1 - 3 (1-p) lam_eff / (8 d)],
    lam_eff = sum(sigma_s lam_s) / sum(sigma_s),
up to exponentially small terms.
Symbols: d film thickness, p surface specularity, lam_s mean free path,
k_s Fermi wave number, K_s = e^2 k_s^2/(6 pi^2 hbar), sigma_s = K_s lam_s.
Lengths are in nm unless a name says otherwise; resistivity in microohm cm.
Independent road: collocation solution of the kinetic boundary-value problem
    mu dg/dz + g/lam = source,  g(leaving surface) = p g(arriving).
"""
import numpy as np
from numpy.polynomial import chebyshev as cheb
from scipy.integrate import quad
from scipy.constants import e, hbar, m_e, k as k_B, pi

# ---------- closed formulas ----------
def channel_K(k_nm):
    """Conductivity per mean free path, S/m^2."""
    return e**2 * (k_nm * 1e9)**2 / (6 * pi**2 * hbar)

def fuchs(lam, d, p):
    """Film conductivity over bulk conductivity for one channel."""
    def integrand(u):
        E = np.exp(-d / (lam * u))
        return (u - u**3) * (1 - E) / (1 - p * E)
    val = quad(integrand, 0, 1, epsabs=1e-12, epsrel=1e-11, limit=200)[0]
    return 1 - 1.5 * (1 - p) * lam / d * val

def rho_from_length(K, length_nm):
    """Resistivity in microohm cm from K and summed length."""
    return 1e8 / (K * length_nm * 1e-9)

# ---------- kinetic solver ----------
N = 64
t = -np.cos(pi * np.arange(N) / (N - 1))
V = cheb.chebvander(t, N - 1)
D = cheb.chebvander(t, N - 2) @ cheb.chebder(np.eye(N)) @ np.linalg.inv(V)
moments = np.array([1 / (1 - n**2) if n % 2 == 0 else 0.0 for n in range(N)])
z_mean = np.linalg.solve(V.T, moments)      # weights of the average over z
x_gl, w_gl = np.polynomial.legendre.leggauss(24)
mu_nodes, mu_weights = (x_gl + 1) / 2, w_gl / 2

def drift_operator(lam, d, p):
    """Matrix taking a source profile to the angular-averaged g(z)."""
    A = np.zeros((N, N))
    eye = np.eye(N)
    for mu, w in zip(mu_nodes, mu_weights):
        M = np.zeros((2 * N, 2 * N))
        M[:N, :N] = mu * D * 2 / d + eye / lam
        M[N:, N:] = -mu * D * 2 / d + eye / lam
        rhs = np.vstack([eye, eye])
        M[0], rhs[0] = 0, 0
        M[0, 0], M[0, N] = 1, -p
        M[-1], rhs[-1] = 0, 0
        M[-1, -1], M[-1, N - 1] = 1, -p
        G = np.linalg.solve(M, rhs)
        A += 0.75 * w * (1 - mu**2) * (G[:N] + G[N:])
    return A

def kinetic_length(lam, d, p):
    """Film average of g for one channel (equals lam in the bulk)."""
    return z_mean @ drift_operator(lam, d, p) @ np.ones(N)

def mixed_length(lam_a, lam_b, ell, d, p):
    """Summed film average of g when spins exchange momentum over ell."""
    A = drift_operator(1 / (1 / lam_a + 1 / ell), d, p)
    B = drift_operator(1 / (1 / lam_b + 1 / ell), d, p)
    M = np.block([[np.eye(N), -A / ell], [-B / ell, np.eye(N)]])
    one = np.ones(N)
    sol = np.linalg.solve(M, np.concatenate([A @ one, B @ one]))
    return z_mean @ sol[:N] + z_mean @ sol[N:]

# ---------- example parameters ----------
k_F, lam_up, lam_dn, p, d0 = 14.0, 15.0, 5.0, 0.0, 30.0
K = channel_K(k_F)
lam_sum = lam_up + lam_dn
lam_bar = lam_sum / 2
beta = (lam_up - lam_dn) / lam_sum
lam_eff = (K * lam_up**2 + K * lam_dn**2) / (K * lam_sum)
rho_up, rho_dn = rho_from_length(K, lam_up), rho_from_length(K, lam_dn)
rho0 = rho_from_length(K, lam_sum)

def rho_two(d, spec=p):
    length = lam_up * fuchs(lam_up, d, spec) + lam_dn * fuchs(lam_dn, d, spec)
    return rho_from_length(K, length)

# ---------- test: K from the k-space integral at 300 K ----------
T = 300.0
E_F = (hbar * k_F * 1e9)**2 / (2 * m_e)
energy_edges = E_F + np.array([-35, 35]) * k_B * T
k_lo, k_hi = np.sqrt(2 * m_e * energy_edges) / hbar
kk = np.linspace(k_lo, k_hi, 8001)
minus_df = 1 / (4 * k_B * T * np.cosh(
    ((hbar * kk)**2 / (2 * m_e) - E_F) / (2 * k_B * T))**2)
angular = 2 * pi * np.sum(w_gl * x_gl**2)
radial = np.sum(kk**2 * (hbar * kk / m_e) * minus_df) * (kk[1] - kk[0])
sigma_k_space = e**2 * lam_up * 1e-9 * angular * radial / (2 * pi)**3
assert abs(sigma_k_space / (K * lam_up * 1e-9) - 1) < 1e-6

# ---------- test: film formula against the kinetic solution ----------
worst_kinetic = 0.0
for lam, d, spec in [(15, 30, 0), (5, 30, 0), (15, 15, 0.5), (15, 8, 0.3)]:
    diff = abs(kinetic_length(lam, d, spec) / lam - fuchs(lam, d, spec))
    worst_kinetic = max(worst_kinetic, diff)
assert worst_kinetic < 2e-5      # finite angular and depth grids

# ---------- test: remainder is positive and below its bound ----------
for kappa in (0.5, 1, 2, 4, 8):
    for spec in (0, 0.3, 0.8):
        first = 3 * (1 - spec) / (8 * kappa)
        remainder = fuchs(1.0, kappa, spec) - (1 - first)
        assert 0 < remainder < first * np.exp(-kappa)

# ---------- test: weighted average, unequal k and unequal p ----------
K_dn_test, d_thick, p_up, p_dn = channel_K(11.0), 150.0, 0.4, 0.0
sig = np.array([K * lam_up, K_dn_test * lam_dn])
lams = np.array([lam_up, lam_dn])

def apparent_length(specs):
    film = sum(s * kinetic_length(l, d_thick, q) / l
               for s, l, q in zip(sig, lams, specs))
    return 8 * d_thick / 3 * (1 - film / sig.sum())

seen_equal = apparent_length((0.0, 0.0))
want_equal = sig @ lams / sig.sum()
assert abs(seen_equal / want_equal - 1) < 1e-3
assert abs(seen_equal / lams.mean() - 1) > 0.1    # plain mean is wrong
seen_spin_p = apparent_length((p_up, p_dn))
want_spin_p = sig @ (lams * (1 - np.array([p_up, p_dn]))) / sig.sum()
assert abs(seen_spin_p / want_spin_p - 1) < 1e-3

# ---------- test: resistivity slope and second-order term ----------
d_far = 3000.0
slope_seen = (rho_two(d_far) - rho0) * d_far          # microohm cm nm
slope_formula = 3 / 8 * (1 - p) * (1 + beta**2) / (2 * K) * 1e17
assert abs(slope_seen / slope_formula - 1) < 3e-3     # next order is x
x300 = 3 * (1 - p) * lam_eff / (8 * 300.0)
second = (rho_two(300.0) / rho0 - 1 - x300) / x300**2
assert abs(second - 1) < 0.02                         # next order is x
rng = np.random.default_rng(1)
for _ in range(200):
    Ks, ls = rng.uniform(0.1, 3, 2), rng.uniform(0.1, 3, 2)
    assert Ks @ ls**2 / (Ks @ ls)**2 >= 1 / Ks.sum() - 1e-12

# ---------- test: one channel with lam_eff underestimates conduction ----------
for d in (2, 5, 10, 20, 40):
    for spec in (0, 0.5):
        two = (lam_up * fuchs(lam_up, d, spec)
               + lam_dn * fuchs(lam_dn, d, spec)) / lam_sum
        assert two > fuchs(lam_eff, d, spec)

# ---------- spin mixing, tested on fully specular surfaces ----------
def rho_bulk_mixed(ell):
    r_mix = rho_from_length(K, ell)
    return ((rho_up * rho_dn + r_mix * (rho_up + rho_dn))
            / (rho_up + rho_dn + 4 * r_mix))

for ell in (100.0, 30.0):
    specular = rho_from_length(K, mixed_length(lam_up, lam_dn, ell, d0, 1.0))
    assert abs(specular / rho_bulk_mixed(ell) - 1) < 1e-6

# ---------- anisotropic mass: Fermi-surface integral ----------
def surface_coefficient(mass_ratio):
    """<v_x^2 |v_z|>/<v_x^2> over an ellipsoid, in units of in-plane v_F."""
    a, b = 1.0, np.sqrt(mass_ratio)
    top = bottom = 0.0
    for th, w in zip(mu_nodes * pi / 2, mu_weights):
        for ph in np.arange(8) * pi / 4:
            s, c = np.sin(th), np.cos(th)
            r_th = [a * c * np.cos(ph), a * c * np.sin(ph), -b * s]
            r_ph = [-a * s * np.sin(ph), a * s * np.cos(ph), 0.0]
            vel = np.array([a * s * np.cos(ph), a * s * np.sin(ph),
                            b * c / mass_ratio])
            weight = w * np.linalg.norm(np.cross(r_th, r_ph))
            weight /= np.linalg.norm(vel)
            top += weight * vel[0]**2 * abs(vel[2])
            bottom += weight * vel[0]**2
    return top / bottom

coef_sphere, mass_ratio = surface_coefficient(1.0), 1.5
coef_ellipsoid = surface_coefficient(mass_ratio)
assert abs(coef_sphere - 3 / 8) < 1e-10
assert abs(coef_ellipsoid / coef_sphere - mass_ratio**-0.5) < 1e-10

# ---------- grain boundaries normal to the current ----------
R_gb, grain = 0.3, 30.0
def grain_factor(lam):
    alpha = lam / grain * R_gb / (1 - R_gb)
    return 3 * quad(lambda u: u**3 / (u + alpha), 0, 1)[0]
small = 1e-4
alpha_small = small / grain * R_gb / (1 - R_gb)
assert abs((1 - grain_factor(small)) / alpha_small - 1.5) < 1e-3
rho_grain = rho_from_length(
    K, lam_up * grain_factor(lam_up) + lam_dn * grain_factor(lam_dn))

# ---------- straight-line fit of resistivity against 1/d ----------
d_fit = np.linspace(20, 100, 9)
fit_slope, fit_rho0 = np.polyfit(1 / d_fit, [rho_two(d) for d in d_fit], 1)
fit_lam = 8 * fit_slope / (3 * (1 - p) * fit_rho0)

# ---------- output ----------
print(f"k_F = {k_F:.1f} 1/nm, lam_up = {lam_up:.1f} nm, "
      f"lam_dn = {lam_dn:.1f} nm, p = {p:.1f}, d = {d0:.0f} nm")
print(f"K per channel = {K:.4e} S/m^2")
print(f"rho_up = {rho_up:.3f}, rho_dn = {rho_dn:.3f}, "
      f"rho_0 = {rho0:.3f} microohm cm")
print(f"weights up, down = {lam_up/lam_sum:.3f}, {lam_dn/lam_sum:.3f}")
print(f"lam_eff = {lam_eff:.3f} nm, plain mean = {lam_bar:.3f} nm")
print(f"beta = {beta:.3f}, 1+beta^2 = {1+beta**2:.4f}")
print(f"rho_0*lam_eff = {rho0*lam_eff*1e-17:.3e} ohm m^2, "
      f"1/(2K) = {1/(2*K):.3e} ohm m^2")
print(f"slope d rho/d(1/d): seen {slope_seen:.3f}, "
      f"formula {slope_formula:.3f} microohm cm nm")
print("Resistivity in microohm cm: full two-channel | linear conductivity"
      " | linear resistivity | one channel lam_eff")
for d in (10.0, 15.0, 30.0, 60.0, 120.0):
    x = 3 * (1 - p) * lam_eff / (8 * d)
    print(f"d = {d:5.0f} nm: {rho_two(d):.3f} | {rho0/(1-x):.3f} | "
          f"{rho0*(1+x):.3f} | {rho0/fuchs(lam_eff, d, p):.3f}")
x0 = 3 * (1 - p) * lam_eff / (8 * d0)
print(f"x at d = {d0:.0f} nm: {x0:.5f}")
for name, lam in (("up", lam_up), ("down", lam_dn)):
    print(f"film/bulk conductivity, {name}, {d0:.0f} nm: full "
          f"{fuchs(lam, d0, p):.5f}, linear {1-3*(1-p)*lam/(8*d0):.5f}")
print(f"fit over {d_fit[0]:.0f}-{d_fit[-1]:.0f} nm: rho_0 = {fit_rho0:.3f} "
      f"microohm cm, lam = {fit_lam:.2f} nm")
lam_p = (lam_up**2 * (1 - p_up) + lam_dn**2 * (1 - p_dn)) / lam_sum
print(f"spin-dependent p ({p_up:.1f}, {p_dn:.1f}): "
      f"average of (1-p)lam = {lam_p:.3f} nm")
print(f"test with k_dn = 11 1/nm, d = {d_thick:.0f} nm: kinetic "
      f"{seen_equal:.3f} nm, weighted average {want_equal:.3f} nm")
print(f"same with spin-dependent p: kinetic {seen_spin_p:.3f} nm, "
      f"weighted average {want_spin_p:.3f} nm")
print(f"largest kinetic-formula difference in film/bulk ratio = "
      f"{worst_kinetic:.1e}")
print("Neglected effects:")
for ell in (100.0, 30.0):
    bulk = rho_bulk_mixed(ell)
    film = rho_from_length(K, mixed_length(lam_up, lam_dn, ell, d0, p))
    thick = rho_from_length(K, mixed_length(lam_up, lam_dn, ell, d_thick, p))
    lam_app = 8 * d_thick / 3 * (1 - bulk / thick)
    print(f"mixing length {ell:.0f} nm (rho_mix = "
          f"{rho_from_length(K, ell):.2f} microohm cm): bulk {bulk:.3f}, "
          f"{d0:.0f} nm film {film:.3f} microohm cm, "
          f"apparent lam at {d_thick:.0f} nm = {lam_app:.2f} nm")
print(f"grain boundaries (R = {R_gb:.1f}, grain {grain:.0f} nm), no surfaces:"
      f" rho = {rho_grain:.3f} microohm cm")
print(f"surface coefficient: sphere {coef_sphere:.4f}, normal mass x "
      f"{mass_ratio:.1f}: {coef_ellipsoid:.4f}")
B_int = 1.8
r_c = hbar * k_F * 1e9 / (e * B_int) * 1e9
print(f"orbit radius at {B_int:.1f} T = {r_c:.0f} nm, "
      f"lam_up/radius = {lam_up/r_c:.4f}")
print(f"E_F (free mass) = {E_F/e:.2f} eV, kT/E_F at {T:.0f} K = "
      f"{k_B*T/E_F:.4f}")
print(f"subbands k_F d/pi = {k_F*d0/pi:.0f}")
print("OK")
```

Output:

```
k_F = 14.0 1/nm, lam_up = 15.0 nm, lam_dn = 5.0 nm, p = 0.0, d = 30 nm
K per channel = 8.0566e+14 S/m^2
rho_up = 8.275, rho_dn = 24.824, rho_0 = 6.206 microohm cm
weights up, down = 0.750, 0.250
lam_eff = 12.500 nm, plain mean = 10.000 nm
beta = 0.500, 1+beta^2 = 1.2500
rho_0*lam_eff = 7.758e-16 ohm m^2, 1/(2K) = 6.206e-16 ohm m^2
slope d rho/d(1/d): seen 29.137, formula 29.091 microohm cm nm
Resistivity in microohm cm: full two-channel | linear conductivity | linear resistivity | one channel lam_eff
d =    10 nm: 9.587 | 11.682 | 9.115 | 9.805
d =    15 nm: 8.479 | 9.027 | 8.146 | 8.580
d =    30 nm: 7.312 | 7.355 | 7.176 | 7.328
d =    60 nm: 6.731 | 6.732 | 6.691 | 6.732
d =   120 nm: 6.458 | 6.458 | 6.449 | 6.458
x at d = 30 nm: 0.15625
film/bulk conductivity, up, 30 nm: full 0.81911, linear 0.81250
film/bulk conductivity, down, 30 nm: full 0.93751, linear 0.93750
fit over 20-100 nm: rho_0 = 6.155 microohm cm, lam = 15.08 nm
spin-dependent p (0.4, 0.0): average of (1-p)lam = 8.000 nm
test with k_dn = 11 1/nm, d = 150 nm: kinetic 13.294 nm, weighted average 13.293 nm
same with spin-dependent p: kinetic 8.318 nm, weighted average 8.317 nm
largest kinetic-formula difference in film/bulk ratio = 3.7e-07
Neglected effects:
mixing length 100 nm (rho_mix = 1.24 microohm cm): bulk 6.476, 30 nm film 7.513 microohm cm, apparent lam at 150 nm = 11.27 nm
mixing length 30 nm (rho_mix = 4.14 microohm cm): bulk 6.896, 30 nm film 7.828 microohm cm, apparent lam at 150 nm = 9.61 nm
grain boundaries (R = 0.3, grain 30 nm), no surfaces: rho = 7.756 microohm cm
surface coefficient: sphere 0.3750, normal mass x 1.5: 0.3062
orbit radius at 1.8 T = 5119 nm, lam_up/radius = 0.0029
E_F (free mass) = 7.47 eV, kT/E_F at 300 K = 0.0035
subbands k_F d/pi = 134
OK
```
